# Nonbonding Orbitals and EPR Spectral Width of Benzyl and Phenalenyl: verification in Python

```python
"""Nonbonding orbitals, spin densities and EPR width of benzyl and phenalenyl.

Result under test: the starring rule gives squared nonbonding coefficients
4/7, 1/7 (benzyl) and 1/6 (phenalenyl). With a = Q*rho the spectral extent is
  E/|Q| = sum n_i |rho_i| = 1 + 2 N + sum (n_i - 1)|rho_i|,
n_i = protons on carbon i, rho_i = pi spin density, N = total size of the
negative spin density. Repulsion U makes rho negative on unstarred atoms.
Energies are in units of |beta|, the size of the hopping; Q is in mT.
"""
from itertools import combinations, product
import numpy as np
import sympy as sp
from scipy.integrate import quad


def adjacency(size, bonds):
    matrix = np.zeros((size, size))
    for i, j in bonds:
        matrix[i, j] = matrix[j, i] = 1.0
    return matrix


def star_atoms(adj):
    """Two-colour the carbon skeleton; return larger set, smaller set."""
    colour = {0: 0}
    queue = [0]
    while queue:
        i = queue.pop()
        for j in np.flatnonzero(adj[i]):
            j = int(j)
            if j not in colour:
                colour[j] = 1 - colour[i]
                queue.append(j)
            assert colour[j] != colour[i]
    sets = [[i for i in sorted(colour) if colour[i] == c] for c in (0, 1)]
    return sorted(sets, key=len, reverse=True)


def starring_rule(adj):
    """Exact solution of 'sum around each unstarred atom is zero'."""
    starred, unstarred = star_atoms(adj)
    conditions = sp.Matrix(len(unstarred), len(starred),
                           lambda r, c: int(adj[unstarred[r], starred[c]]))
    kernel = conditions.nullspace()
    assert len(kernel) == 1
    norm2 = sum(x**2 for x in kernel[0])
    squares = [sp.Integer(0)] * len(adj)
    for atom, x in zip(starred, kernel[0]):
        squares[atom] = x**2 / norm2
    return squares


def first_order_slope(adj, squares):
    """d rho / d U at U = 0 from the sum over single excitations."""
    size = len(adj)
    energy, orb = np.linalg.eigh(-adj)
    total = np.zeros((size, size))
    for n_occ in ((size + 1) // 2, (size - 1) // 2):
        for k in range(n_occ):
            for a in range(n_occ, size):
                pair = orb[:, k] * orb[:, a]
                total += np.outer(pair, pair) / (energy[a] - energy[k])
    return total @ squares


def square_integral_slope(adj, squares, atom):
    """The manifestly negative form, by quadrature over t."""
    energy, orb = np.linalg.eigh(-adj)
    bonding = energy < -1e-8
    e, c = -energy[bonding], orb[:, bonding]

    def integrand(t):
        kernel = (c * np.exp(-e * t)) @ c[atom]
        return squares @ kernel**2
    return -2 * quad(integrand, 0, np.inf, epsabs=1e-11)[0]


def spin_sector(adj, electrons):
    """Occupations and hopping matrix for electrons of one spin."""
    size = len(adj)
    states = list(combinations(range(size), electrons))
    index = {s: n for n, s in enumerate(states)}
    occ = np.zeros((len(states), size))
    hop = np.zeros((len(states), len(states)))
    for n, state in enumerate(states):
        occ[n, list(state)] = 1
        for i in state:
            for j in range(size):
                if adj[i, j] and j not in state:
                    low, high = min(i, j), max(i, j)
                    crossed = sum(low < s < high for s in state)
                    new = tuple(sorted((set(state) - {i}) | {j}))
                    hop[index[new], n] -= (-1)**crossed
    return occ, hop


def exact_spin_density(sectors, repulsion):
    """Ground state of the full many-electron Hubbard Hamiltonian."""
    (occ_a, hop_a), (occ_b, hop_b) = sectors
    ham = (np.kron(hop_a, np.eye(len(hop_b)))
           + np.kron(np.eye(len(hop_a)), hop_b)
           + repulsion * np.diag((occ_a @ occ_b.T).ravel()))
    vector = np.linalg.eigh(ham)[1][:, 0]
    weight = vector.reshape(len(hop_a), len(hop_b))**2
    return weight.sum(1) @ occ_a - weight.sum(0) @ occ_b


def mean_field_density(adj, repulsion):
    """Self-consistent unrestricted mean field for the same model."""
    size = len(adj)
    up = np.full(size, 0.5)
    down = np.full(size, 0.5)
    for _ in range(80):
        orb_up = np.linalg.eigh(-adj + repulsion * np.diag(down))[1]
        orb_down = np.linalg.eigh(-adj + repulsion * np.diag(up))[1]
        up = (orb_up[:, :(size + 1) // 2]**2).sum(1)
        down = (orb_down[:, :(size - 1) // 2]**2).sum(1)
    return up - down


def spectrum(density, protons, q_value):
    """Extent and number of distinct lines from all proton spin states."""
    couplings = np.repeat(q_value * density, protons)
    spins = np.array(list(product((-0.5, 0.5), repeat=len(couplings))))
    lines = spins @ couplings
    return np.ptp(lines), len(np.unique(np.round(lines, 8) + 0.0))


def extent_parts(density, protons):
    negative = -density[density < 0].sum()
    proton_part = ((protons - 1) * np.abs(density)).sum()
    return negative, proton_part


Q = -2.5
U = 1.0
benzyl = adjacency(7, [(0, 1), (1, 2), (2, 3), (3, 4), (4, 5), (5, 6), (6, 1)])
benzyl_h = np.array([2, 0, 1, 1, 1, 1, 1])
benzyl_sites = {"CH2": 0, "ipso": 1, "ortho": 2, "meta": 3, "para": 4}
phen = adjacency(13, [(i, (i + 1) % 12) for i in range(12)]
                 + [(12, 3), (12, 7), (12, 11)])
phen_h = np.array([1, 1, 1, 0] * 3 + [0])
phen_sites = {"alpha": 0, "beta": 1, "junction": 3, "centre": 12}

print(f"Chosen Q = {Q:.1f} mT; chosen U/|beta| = {U:.1f}")
huckel, slopes = {}, {}
for name, adj, protons, sites in (("benzyl", benzyl, benzyl_h, benzyl_sites),
                                  ("phenalenyl", phen, phen_h, phen_sites)):
    exact_squares = starring_rule(adj)
    squares = np.array([float(x) for x in exact_squares])
    energy, orb = np.linalg.eigh(-adj)
    middle = len(adj) // 2
    assert abs(energy[middle]) < 1e-10
    assert np.sum(np.abs(energy) < 1e-8) == 1
    assert np.allclose(orb[:, middle]**2, squares, atol=1e-10)
    # orbital pairing: population of the doubly filled bonding orbitals
    assert np.allclose((orb[:, :middle]**2).sum(1), (1 - squares) / 2)
    slope = first_order_slope(adj, squares)
    assert abs(slope.sum()) < 1e-10
    for atom in star_atoms(adj)[1]:
        by_integral = square_integral_slope(adj, squares, atom)
        assert abs(by_integral - slope[atom]) < 1e-7
        assert slope[atom] < 0
    huckel[name], slopes[name] = squares, slope
    extent, count = spectrum(squares, protons, Q)
    for label, atom in sites.items():
        print(f"{name} {label}: c^2 = {exact_squares[atom]}, "
              f"slope d rho/d(U/|beta|) = {slope[atom]:+.5f}")
        if protons[atom]:
            print(f"  Hueckel proton coupling = {Q*squares[atom]:+.4f} mT")
    print(f"{name} Hueckel: {count} lines, extent = {extent:.4f} mT, "
          f"extent/|Q| = {extent/abs(Q):.5f}")

assert np.allclose(huckel["benzyl"][[0, 2, 4, 6]], [4/7, 1/7, 1/7, 1/7])
assert np.allclose(huckel["phenalenyl"][[0, 2, 4, 6, 8, 10]], 1/6)
assert abs(spectrum(huckel["benzyl"], benzyl_h, Q)[0] / abs(Q) - 11/7) < 1e-10
assert abs(spectrum(huckel["phenalenyl"], phen_h, Q)[0] / abs(Q) - 1) < 1e-10

# First-order law against two interacting calculations (central differences,
# whose error is of order step squared).
step = 0.01
sectors = (spin_sector(benzyl, 4), spin_sector(benzyl, 3))
difference = (exact_spin_density(sectors, step)
              - exact_spin_density(sectors, -step)) / (2 * step)
assert np.allclose(difference, slopes["benzyl"], atol=1e-4)
difference = (mean_field_density(phen, step)
              - mean_field_density(phen, -step)) / (2 * step)
assert np.allclose(difference, slopes["phenalenyl"], atol=1e-4)

benzyl_exact = exact_spin_density(sectors, U)
benzyl_first = huckel["benzyl"] + U * slopes["benzyl"]
phen_first = huckel["phenalenyl"] + U * slopes["phenalenyl"]
assert np.all(benzyl_exact[star_atoms(benzyl)[1]] < 0)
for label, atom in benzyl_sites.items():
    print(f"benzyl {label} at chosen U: rho exact = {benzyl_exact[atom]:+.4f}, "
          f"first order = {benzyl_first[atom]:+.4f}")
for label, atom in phen_sites.items():
    print(f"phenalenyl {label} at chosen U: rho first order = "
          f"{phen_first[atom]:+.4f}, Q*rho = {Q*phen_first[atom]:+.4f} mT")

for label, density, protons in (
        ("benzyl exact", benzyl_exact, benzyl_h),
        ("benzyl first order", benzyl_first, benzyl_h),
        ("phenalenyl first order", phen_first, phen_h)):
    extent, count = spectrum(density, protons, Q)
    negative, proton_part = extent_parts(density, protons)
    assert abs(extent / abs(Q) - (1 + 2*negative + proton_part)) < 1e-9
    assert extent > abs(Q)
    print(f"{label}: N = {negative:.4f}, 2N = {2*negative:.4f}, "
          f"sum (n-1)|rho| = {proton_part:+.4f}")
    print(f"  extent = {extent:.4f} mT, extent/|Q| = {extent/abs(Q):.4f}")

print("OK")
```

It prints:

```
Chosen Q = -2.5 mT; chosen U/|beta| = 1.0
benzyl CH2: c^2 = 4/7, slope d rho/d(U/|beta|) = +0.09906
  Hueckel proton coupling = -1.4286 mT
benzyl ipso: c^2 = 0, slope d rho/d(U/|beta|) = -0.05103
benzyl ortho: c^2 = 1/7, slope d rho/d(U/|beta|) = +0.00890
  Hueckel proton coupling = -0.3571 mT
benzyl meta: c^2 = 0, slope d rho/d(U/|beta|) = -0.03132
  Hueckel proton coupling = -0.0000 mT
benzyl para: c^2 = 1/7, slope d rho/d(U/|beta|) = -0.00317
  Hueckel proton coupling = -0.3571 mT
benzyl Hueckel: 12 lines, extent = 3.9286 mT, extent/|Q| = 1.57143
phenalenyl alpha: c^2 = 1/6, slope d rho/d(U/|beta|) = +0.02597
  Hueckel proton coupling = -0.4167 mT
phenalenyl beta: c^2 = 0, slope d rho/d(U/|beta|) = -0.03019
  Hueckel proton coupling = -0.0000 mT
phenalenyl junction: c^2 = 0, slope d rho/d(U/|beta|) = -0.02258
phenalenyl centre: c^2 = 0, slope d rho/d(U/|beta|) = +0.00249
phenalenyl Hueckel: 7 lines, extent = 2.5000 mT, extent/|Q| = 1.00000
benzyl CH2 at chosen U: rho exact = +0.6561, first order = +0.6705
benzyl ipso at chosen U: rho exact = -0.0509, first order = -0.0510
benzyl ortho at chosen U: rho exact = +0.1568, first order = +0.1518
benzyl meta at chosen U: rho exact = -0.0324, first order = -0.0313
benzyl para at chosen U: rho exact = +0.1461, first order = +0.1397
phenalenyl alpha at chosen U: rho first order = +0.1926, Q*rho = -0.4816 mT
phenalenyl beta at chosen U: rho first order = -0.0302, Q*rho = +0.0755 mT
phenalenyl junction at chosen U: rho first order = -0.0226, Q*rho = +0.0565 mT
phenalenyl centre at chosen U: rho first order = +0.0025, Q*rho = -0.0062 mT
benzyl exact: N = 0.1157, 2N = 0.2314, sum (n-1)|rho| = +0.6052
  extent = 4.5914 mT, extent/|Q| = 1.8365
benzyl first order: N = 0.1137, 2N = 0.2274, sum (n-1)|rho| = +0.6195
  extent = 4.6170 mT, extent/|Q| = 1.8468
phenalenyl first order: N = 0.1583, 2N = 0.3166, sum (n-1)|rho| = -0.0702
  extent = 3.1160 mT, extent/|Q| = 1.2464
OK
```
